CHARGE AND ENTANGLEMENT IN A CHAIN WITH RARE INSULATING SEGMENTS

PROBLEM

A model one-dimensional semiconductor channel holds interacting electrons in a disordered potential. It has no heat bath and lies on the conducting side of the many-body localisation transition. Conducting stretches alternate with insulating segments. At long times the channel is described by a classical ladder:

– Each conducting stretch is a node. It stores the charge Q = C·V, where V is its electrochemical potential divided by the electron charge.
– Each insulating segment is a resistor between neighbouring nodes. A segment of length ℓ has the resistance R = R₀·exp(ℓ/ζ). The lengths are independent, with probability density exp(−ℓ/λ)/λ for ℓ > 0.

All parameters of the ladder are assumed: ζ = 5 nm, mean segment length λ = 10 nm, R₀ = 10⁶ Ω, C = 10⁻¹⁷ F, and mean node spacing d = 200 nm.

(a) Find the distribution of the link time τ = R·C.
(b) One end of an uncharged channel of N = 1000 nodes is connected to a fixed voltage. Find the median charging delay of the far end.
(c) In an infinitely long channel, how far does charge get in t = 1 ms, and how far does entanglement get?
(d) Find the conductivity of this infinitely long channel at the angular frequency ω = 1/t, and the exponents in σ(ω) ~ ω^a and in the return probability ~ t^(−b).

"Median" refers to the ensemble of channels: half of them have a smaller value. Formulas for large N are leading terms as N → ∞.

SOLUTION, AS COMMENTS IN THE MARGIN

1. Beside "rare segments give P(τ) ~ τ^(−1−1/z)"

The gap here is a change of variable. With τ₀ = R₀C, a link time exceeds τ when its segment is longer than ζ·ln(τ/τ₀). The probability of that is

Prob(link time > τ) = exp[−(ζ/λ)·ln(τ/τ₀)] = (τ/τ₀)^(−1/z), with z = λ/ζ.

Minus the derivative is the density

P(τ) = (1/z)·τ₀^(1/z)·τ^(−1−1/z), for τ > τ₀.

One exponential makes long segments rare and the other makes them slow. The ratio of the two lengths survives as the exponent.

Numbers: z = 10 nm / 5 nm = 2, and τ₀ = 10⁶ Ω × 10⁻¹⁷ F = 1.00 × 10⁻¹¹ s. This answers (a).

2. Beside "for z > 1"

The mean link time is the integral of τ·P(τ). For z < 1 it equals τ₀/(1 − z). For z ≥ 1 it diverges, so an average resistance cannot be used and the median takes its place.

The divergence does not make a finite channel infinitely slow. The largest of N link times stays below M with probability [1 − (M/τ₀)^(−1/z)]^N. Setting this to 1/2 gives, for large N,

M = τ₀·(N/ln 2)^z.

The segment responsible has the length ζ·ln(M/τ₀) = λ·ln(N/ln 2) = 72.7 nm. Its link time is M = 0.0208 ms.

3. Beside "the chain charges in a time R·C"

Which R, and which C? Number the resistors k = 1 … N from the voltage source, with node k behind resistor k. Define the delay T of the far end as the area under 1 − V_N(t)/V, where V is the source voltage.

At the end of charging every node holds C·V. The total charge that has passed through resistor k is therefore C·V·(N − k + 1), because that many nodes lie behind it. The voltage drop across this resistor, integrated over time, is R_k·C·V·(N − k + 1). The drops add up to V − V_N, hence

T = Σ (N − k + 1)·τ_k.

Each link time is weighted by the number of nodes that the link has to feed. Since the τ_k are independent and equally distributed, T has the same distribution as Σ k·τ_k.

4. Beside "the sum of N such times scales as N^z"

A sum with weights w_k > 0 is handled by its Laplace transform. For one link, let φ(s) be the mean of exp(−sτ). With v = sτ,

1 − φ(s) = (sτ₀)^(1/z) · ∫ (1/z)·v^(−1−1/z)·(1 − e^(−v)) dv, from v = sτ₀ to ∞.

As s → 0 the lower limit goes to 0. The integral converges there because z > 1, and integration by parts turns it into Γ(1 − 1/z). So

φ(s) ≈ 1 − Γ(1 − 1/z)·(sτ₀)^(1/z).

The transform of the weighted sum is the product of the factors φ(w_k·s). For w_k = 1 and for w_k = k, every factor tends to 1 as N → ∞ when s is scaled so that the product stays finite. Then ln φ may be replaced by φ − 1, and

Σ w_k·τ_k = τ₀·[Γ(1 − 1/z)·Σ w_k^(1/z)]^z · X,

where X is a random number whose distribution has the Laplace transform exp(−p^(1/z)) and does not depend on N.

Two choices of weights are needed:

w_k = 1: Σ w_k^(1/z) = N, so the plain sum grows as N^z.
w_k = k: Σ w_k^(1/z) ≈ N^(1+1/z)/(1 + 1/z), so the delay grows as N^(z+1).

5. Beside "typical", where no prefactor is given

For z = 2 the distribution of X can be written down:

Prob(X < x) = erfc(1/(2√x)).

To check it, put y = 1/(2√x). The transform becomes (2/√π)·∫ exp(−y² − p/(4y²)) dy from 0 to ∞, which equals exp(−√p), as required.

The median m follows from erfc(q) = 1/2, with q = 0.477 and m = 1/(4q²) = 1.10. Since Γ(1/2) = √π, the two medians are

plain sum: T₁ = π·m·N²·τ₀
charging delay: T₂ = (4π/9)·m·N³·τ₀

Numbers for N = 1000:

T₁ = π × 1.10 × 1000² × 1.00 × 10⁻¹¹ s = 0.0345 ms
T₂ = (4π/9) × 1.10 × 1000³ × 1.00 × 10⁻¹¹ s = 15.3 ms

The second line answers (b). If every resistor were R₀, note 3 would give T = N(N + 1)·τ₀/2 = 0.00500 ms.

The limit N → ∞ can be tested at this N. For z = 2 the transform of one link is φ(s) = exp(−sτ₀) − √(πsτ₀)·erfc(√(sτ₀)). At s = m/T₂ the sum of ln φ(ks) over the 1000 links is −1.001, where the limiting law gives −1.

6. Beside "density spreads as t^(1/(z+1)), entanglement as t^(1/z)"

Why do two exponents come from one set of links? Charge is conserved, so a link must carry the charge of all the nodes behind it. This is the weight k in note 3. As the measure of the reach of charge in the infinitely long channel, take the number of nodes N_c of a finite channel whose median charging delay is t:

N_c = [9t/(4π·m·τ₀)]^(1/3) for z = 2, and N_c ~ t^(1/(z+1)) for any z > 1.

For entanglement, take a quantum channel that starts in a product state, and add two premises. The entangling front crosses link k in the time τ_k and then moves on to the next. The entropy is proportional to the number of links crossed. The times now add with weight 1, so

N_e = [t/(π·m·τ₀)]^(1/2) for z = 2, and N_e ~ t^(1/z) for any z > 1.

Numbers for t = 1 ms:

charge: N_c = 402 nodes, a distance N_c·d = 0.0805 mm
entanglement: N_e = 5380 nodes, a distance N_e·d = 1.08 mm

This answers (c). The ladder supplies the link times, while the entropy belongs to the quantum channel that the ladder represents.

7. Beside "σ(ω) ~ ω^a"

In one dimension σ is current divided by electric field, with the unit S·m. A series chain of N links has the length N·d and the resistance R_N, so σ = N·d/R_N. Its median resistance is T₁/C, which for z = 2 is π·m·N²·R₀.

Frequency enters through a scaling premise: at angular frequency ω the response is that of stretches whose median charging delay is 1/ω. With ω = 1/t the stretch has N_c nodes, and

R_N = π × 1.10 × 402² × 10⁶ Ω = 5.59 × 10¹¹ Ω
σ = 402 × 200 nm / R_N = 1.44 × 10⁻¹⁶ S·m

This is a scaling estimate, whose prefactor rests on the choice of 1/ω as the cut-off time.

For any z > 1, σ ~ N/N^z = N^(1−z), while N ~ ω^(−1/(z+1)). Together they give

a = (z − 1)/(z + 1).

8. Beside "return probability ~ t^(−b)"

Put a small extra charge on one node of a long channel. All nodes have the same C, so equal potentials mean equal charges. The scaling premise is that after a time t the charge is shared evenly among a number of nodes proportional to N_c. The fraction left on the first node then falls as 1/N_c, and for any z > 1

b = 1/(z + 1).

9. Beside "a + 2b = 1"

Adding the fractions proves the relation but hides its cause. Note 4 gives the ratio of the two medians for any z > 1:

T₂ = T₁·N/(1 + 1/z)^z.

Insert T₁ = C·R_N and T₂ = 1/ω, solve for 1/R_N, and put it into σ = N·d/R_N:

σ = d·C·ω·N²/(1 + 1/z)^z.

The conductivity is thus proportional to ω·N², frequency times the square of the distance that charge covers. Since N ~ ω^(−b), the exponent is a = 1 − 2b. The value of z has dropped out of the relation.

For z = 2 the formula reads σ = (4/9)·d·C·ω·N². With ω = 1/t it returns 1.44 × 10⁻¹⁶ S·m, in agreement with note 7.

10. Results for z = 2

Here a = 1/3, b = 1/3 and a + 2b = 1, which completes (d). When the time grows by a factor of 1000:

– the distance covered by charge grows by a factor of 10.0;
– the return probability falls by the same factor;
– the entanglement entropy grows by a factor of 31.6.

When the frequency falls by a factor of 1000, the conductivity falls by a factor of 10.0. In an infinitely long chain it tends to zero as ω → 0, although every resistor is finite.